# Why Monte Carlo scattering speeds numerical thermalization in one-dimensional particle-in-cell plasmas: verification in Python

```python
"""Numerical thermalization of a 1D particle-in-cell (PIC) electron plasma.

Result under test: field noise alone leaves the distribution F(vx) frozen at
order 1/N_D, but with elastic isotropic Monte Carlo scattering at rate nu the
plasma relaxes much faster, in a time roughly proportional to N_D when
scattering is frequent. The moment-model estimate (15/4) (1/nu + 1/gamma),
gamma = g/N_D, gives the size of this time but not its dependence on nu,
because it omits that collisions also interrupt encounters in the field noise.
Units of the simulation: plasma frequency = thermal speed = Debye length = 1.
N_D   simulation particles per Debye length
kappa kurtosis <vx^4>/<vx^2>^2 (flat F: 1.8, Maxwellian: 3)
gamma rate at which noise erases the memory of vx^2
Start: all speeds equal sqrt(3), directions isotropic, hence F(vx) flat.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import dawsn

DT = 0.25            # time step
DX = 0.5             # cell size
KCUT = np.pi / (2 * DX)   # field modes above this are removed
LOW, HIGH = 2.2, 2.5      # kurtosis window that defines the relaxation time
STOP = 2.6                # kurtosis at which a relaxation run ends
V0 = np.sqrt(3.0)


def pic(n_d, nu, length, seed, t_max, kappa_stop=np.inf, snaps=()):
    """PIC run with linear weighting; returns history and vx snapshots."""
    rng = np.random.default_rng(seed)
    n = int(n_d * length)
    cells = int(round(length / DX))
    x = (np.arange(n) + 0.5) * cells / n          # position in cells
    vx = rng.permutation(V0 * (2 * (np.arange(n) + 0.5) / n - 1))
    vp2 = 3.0 - vx**2                             # transverse speed squared
    k = 2 * np.pi * np.fft.rfftfreq(cells, DX)
    green = np.zeros(len(k), complex)
    keep = (k > 0) & (k <= KCUT)
    green[keep] = 1 / (1j * k[keep] * n_d * DX)
    p_coll = 1 - np.exp(-nu * DT)
    snap_steps = {int(round(t / DT)): t for t in snaps}
    saved, history = {}, []
    for step in range(1, int(t_max / DT) + 1):
        i = x.astype(np.int64)
        w = x - i
        dens = np.bincount(i, 1 - w, cells + 2)
        dens += np.bincount(i + 1, w, cells + 2)
        dens[:2] += dens[cells:]
        acc = np.fft.irfft(np.fft.rfft(dens[:cells]) * green, cells)
        acc = np.concatenate((acc, acc[:2]))
        left = acc[i]
        vx += DT * (left + w * (acc[i + 1] - left))
        if nu > 0:
            hit = np.nonzero(rng.random(n) < p_coll)[0]
            speed2 = vx[hit]**2 + vp2[hit]
            vx[hit] = np.sqrt(speed2) * rng.uniform(-1, 1, len(hit))
            vp2[hit] = speed2 - vx[hit]**2
        x += vx * (DT / DX)
        x -= cells * np.floor(x / cells)
        if step in snap_steps:
            saved[snap_steps[step]] = vx.copy()
        if step % 4 == 0:
            v2 = vx * vx
            m2 = v2.mean()
            kappa = (v2 @ v2) / n / m2**2
            total = v2 + vp2
            ratio = (total @ total) / n / total.mean()**2
            history.append((step * DT, kappa, ratio, m2))
            if kappa > kappa_stop:
                break
    return np.array(history), saved


def relaxation_time(history):
    """Time spent in the kurtosis window, as an exponential time constant."""
    inside = (history[:, 1] >= LOW) & (history[:, 1] < HIGH)
    return inside.sum() * 4 * DT / np.log((3 - LOW) / (3 - HIGH))


def memory_rate(snap, start, first, last):
    """Decay rate of the velocity autocorrelation between two times."""
    early = np.mean(snap[start] * snap[first])
    late = np.mean(snap[start] * snap[last])
    return np.log(early / late) / (last - first)


def diffusion_flat(v, grid=True):
    """N_D * D(v) for flat F, from the k integral over dressed noise."""
    screen = 1 / (V0**2 - v**2)

    def integrand(k):
        g = np.sinc(k * DX / (2 * np.pi))**4 if grid else 1.0
        return k * g**2 / (k**2 + screen * g)**2
    top = KCUT if grid else np.inf
    return quad(integrand, 0, top)[0] / (2 * V0)


def maxwell_screen(v):
    """Real and imaginary part of k^2 (eps - 1) at phase speed v."""
    real = 1 - np.sqrt(2) * v * dawsn(v / np.sqrt(2))
    return real, np.sqrt(np.pi / 2) * v * np.exp(-v * v / 2)


def diffusion_maxwell(v):
    """N_D * D(v) for a Maxwellian, closed form."""
    real, imag = maxwell_screen(v)
    return np.arctan2(imag, real) / (2 * np.pi * v)


def moment_model_time(nu, gamma):
    """Relaxation time of the three fourth moments, same kurtosis window."""
    total = np.array([1.0, 1.0, 2.0])
    share = np.array([1 / 5, 8 / 15, 2 / 15])
    rate = nu * (np.outer(share, total) - np.eye(3))
    rate[2, 2] -= gamma
    h = 0.1
    prop = expm(rate * h)
    state = np.array([-2 / 15, -16 / 45, -4 / 45])  # minus Maxwellian values
    count = 0
    while 3 + 9 * state[0] < HIGH:
        count += 3 + 9 * state[0] >= LOW
        state = prop @ state
    return count * h / np.log((3 - LOW) / (3 - HIGH))


# ---- noise rates from theory
vs = (np.arange(200) + 0.5) / 200 * V0
d_grid = np.array([diffusion_flat(v) for v in vs])
mean_d = d_grid.mean()       # also the memory rate <D>/<vx^2>, <vx^2> = 1
g_flat_grid = 4 * (vs**2 * d_grid).mean() / (4 / 45 * V0**4)
g_flat = np.sqrt(3) / 2
for v in (0.3, 1.0, 1.6):
    assert abs(diffusion_flat(v, False) - (3 - v * v) / (4 * V0)) < 1e-6
re1, im1 = maxwell_screen(1.0)
direct = quad(lambda k: k / ((k * k + re1)**2 + im1**2), 0, np.inf)[0]
direct *= np.exp(-0.5) / np.sqrt(2 * np.pi)
assert abs(direct - diffusion_maxwell(1.0)) < 1e-6
g_max = 2 * quad(lambda v: 2 * v * v * diffusion_maxwell(v)
                 * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 1e-9, 8)[0]

print("THEORY (plasma frequency = thermal speed = Debye length = 1)")
print(f"mean diffusion x N_D, flat F, no grid: {1 / (2 * V0):.4f}")
print(f"mean diffusion x N_D, flat F, with grid: {mean_d:.4f}")
print(f"g = gamma x N_D, flat F, no grid: {g_flat:.4f}")
print(f"g, flat F, with grid: {g_flat_grid:.4f}")
print(f"g, Maxwellian F, no grid: {g_max:.4f}")
print(f"fast-scattering time / N_D, flat F: {3.75 / g_flat:.2f}")
print(f"fast-scattering time / N_D, Maxwellian F: {3.75 / g_max:.2f}")

# ---- velocity diffusion over short times, where neighbours drift freely
starts = range(20, 181, 20)
lag1, lag2 = 5, 17
times = [s + lag for s in starts for lag in (0, lag1, lag2)]
_, snap = pic(768, 0.0, 40, 9, 198, snaps=times)
spread = [np.mean([np.mean((snap[s + lag] - snap[s])**2) for s in starts])
          for lag in (lag1, lag2)]
short_d = 768 * (spread[1] - spread[0]) / (2 * (lag2 - lag1))
print(f"PIC, N_D = 768: mean diffusion x N_D, lags {lag1} to {lag2}: "
      f"{short_d:.4f}")
assert abs(short_d / mean_d - 1) < 0.20   # wave sloshing, finite lag

# ---- mechanism: F stays, transverse correlation is erased
hist, snap = pic(24, 0.0, 800, 1, 150, snaps=(20, 30, 90))
memory_24 = 24 * memory_rate(snap, 20, 30, 90)
late = hist[-20:].mean(axis=0)
plateau = 1 / 5 + 2 * (1 / 3) * (2 / 3) + 8 / 15
hist_c, _ = pic(24, 0.1, 800, 2, 150)
late_c = hist_c[-20:].mean(axis=0)
print("PIC, N_D = 24, averages over times 131 to 150")
print(f"long-time velocity-memory rate x N_D: {memory_24:.4f}")
print(f"kurtosis of vx, no scattering: {late[1]:.3f}")
print(f"kurtosis of vx, nu = 0.1: {late_c[1]:.3f}")
print(f"<v^4>/<v^2>^2, no scattering: {late[2]:.3f}")
print(f"<v^4>/<v^2>^2, predicted plateau: {plateau:.3f}")
print(f"<v^4>/<v^2>^2, nu = 0.1: {late_c[2]:.3f}")
assert abs(late[2] - plateau) < 0.03
assert late_c[1] - 1.8 > 4 * (late[1] - 1.8)

hist, snap = pic(192, 0.0, 80, 8, 620, snaps=(20, 50, 620))
memory_192 = 192 * memory_rate(snap, 20, 50, 620)
late = hist[-20:].mean(axis=0)
reduction = memory_192 / mean_d
print("PIC, N_D = 192, no scattering, up to time 620")
print(f"long-time velocity-memory rate x N_D: {memory_192:.4f}")
print(f"same, over the short-time theory: {reduction:.2f}")
print(f"kurtosis of vx at the end: {late[1]:.3f}")
assert memory_192 < short_d
assert abs(late[1] - 1.8) < 0.12

# ---- relaxation without scattering
print("RELAXATION TIMES without scattering, PIC")
tau_free = {}
for n_d, length, seed in ((8, 600, 6), (16, 250, 7)):
    h, _ = pic(n_d, 0.0, length, seed, 10000, STOP)
    tau_free[n_d] = relaxation_time(h)
    drift = h[-1, 3] / h[4, 3] - 1
    print(f"N_D = {n_d}: {tau_free[n_d]:.0f}; end time {h[-1, 0]:.0f}, "
          f"end kurtosis {h[-1, 1]:.2f}, energy drift {100 * drift:.1f} %")
    assert abs(drift) < 0.10
power = np.log2(tau_free[16] / tau_free[8])
c_free = tau_free[16] / 16**2
print(f"power of N_D between 8 and 16: {power:.2f}")
print(f"collisionless time / N_D^2 at N_D = 16: {c_free:.1f}")
assert power > 1.5

# ---- relaxation with scattering; the collisionless channel acts as well,
# ---- so its measured rate is added to the rate of the moment model.
# Rare scattering may leave the long-time memory of the collisionless plasma,
# so the slow estimate at nu = 0.02 uses the measured reduction of the noise.
print("RELAXATION TIMES with scattering: PIC | fast, slow estimate")
tau_mc = {}
for n_d, nu, length, seed in ((16, 0.1, 800, 3), (64, 0.1, 200, 4),
                              (64, 0.02, 200, 5)):
    h, _ = pic(n_d, nu, length, seed, 2500, STOP)
    tau = relaxation_time(h)
    free_rate = 1 / (c_free * n_d**2)
    g_slow = g_max * (reduction if nu < 0.05 else 1.0)
    fast, slow = (1 / (1 / moment_model_time(nu, g / n_d) + free_rate)
                  for g in (g_flat_grid, g_slow))
    tau_mc[n_d, nu] = tau
    print(f"N_D = {n_d}, nu = {nu}: {tau:.0f} | {fast:.0f}, {slow:.0f}")
    assert h[-1, 1] > STOP
    assert 0.8 * fast < tau < 1.2 * slow   # finite N_D and sampling noise
speedup = tau_free[16] / tau_mc[16, 0.1]
print(f"speed-up by scattering, N_D = 16, nu = 0.1: {speedup:.1f}")
assert speedup > 5

# ---- worked example, rough argon-like capacitively coupled discharge
p_mtorr, t_gas, te, ne, gap, f_rf, nd = 50., 300., 3., 1e15, 0.025, 13.56e6, 200
sig_el, sig_in, e_thr, mass_u = 1e-19, 5e-21, 11.5, 40.0
e, me, eps0 = sc.e, sc.m_e, sc.epsilon_0
wp = np.sqrt(ne * e**2 / (eps0 * me))
vt = np.sqrt(te * e / me)
ld = vt / wp
n_gas = p_mtorr * 1e-3 * sc.torr / (sc.k * t_gas)
v_mean = np.sqrt(8 / np.pi) * vt
nu_el = n_gas * sig_el * v_mean
t_fast = 3.75 * (1 / nu_el + nd / (g_flat * wp))
t_slow = 3.75 * (1 / nu_el + nd / (g_max * wp))
t_free = c_free * nd**2 / wp
t_run = 1000 / f_rf
nd_free = np.sqrt(wp * t_run / c_free)
nd_mc = [g * wp * (t_run / 3.75 - 1 / nu_el) for g in (g_max, g_flat)]
log_c = np.log(12 * np.pi * ne * ld**3)
nu_coul = (4 * np.sqrt(2 * np.pi) / 3 * ne * log_c
           * (e**2 / (4 * np.pi * eps0))**2 / (np.sqrt(me) * (te * e)**1.5))
loss_el = 2 * me / (mass_u * sc.atomic_mass) * nu_el
loss_in = n_gas * sig_in * v_mean * (1 + e_thr / te) * np.exp(-e_thr / te)
v_ion = np.sqrt(sc.k * t_gas / (mass_u * sc.atomic_mass))
print("EXAMPLE (rough argon-like inputs)")
print(f"pressure {p_mtorr:.0f} mTorr, gas {t_gas:.0f} K, Te {te:.0f} eV, "
      f"ne {ne:.0e} m^-3")
print(f"gap {gap * 1e3:.0f} mm, rf {f_rf / 1e6:.2f} MHz, N_D {nd}")
print(f"elastic cross-section {sig_el:.0e} m^2, inelastic {sig_in:.0e} m^2 "
      f"above {e_thr} eV")
print(f"plasma frequency: {wp:.3e} rad/s; Debye length: {ld * 1e3:.3f} mm")
print(f"particles in gap: {nd * gap / ld:.0f}")
print(f"scattering rate: {nu_el:.2e} 1/s; over plasma freq.: {nu_el / wp:.3f}")
print(f"numerical time with scattering: {t_fast * 1e6:.2f} to "
      f"{t_slow * 1e6:.2f} us")
print(f"same in rf periods: {t_fast * f_rf:.1f} to {t_slow * f_rf:.1f}")
print(f"collisionless time, N_D^2 extrapolation: {t_free * 1e6:.0f} us")
print(f"ratio of times: {t_free / t_slow:.0f} to {t_free / t_fast:.0f}")
print(f"1000 rf periods: {t_run * 1e6:.1f} us")
print(f"N_D for that time, collisionless criterion: {nd_free:.0f}")
print(f"N_D for that time, with scattering: {nd_mc[0]:.0f} to {nd_mc[1]:.0f}")
print("NEGLECTED EFFECTS")
print(f"real Coulomb collision time: {1e6 / nu_coul:.0f} us "
      f"(Coulomb log {log_c:.1f})")
print(f"elastic energy-loss time: {1e6 / loss_el:.0f} us")
print(f"mean time between inelastic collisions: {1e6 / loss_in:.2f} us")
print(f"thermal transit of gap: {gap / vt * 1e9:.0f} ns")
print(f"ion / electron thermal speed: {v_ion / vt:.1e}")
assert t_free > t_slow
print("OK")
```

It prints:

```
THEORY (plasma frequency = thermal speed = Debye length = 1)
mean diffusion x N_D, flat F, no grid: 0.2887
mean diffusion x N_D, flat F, with grid: 0.2590
g = gamma x N_D, flat F, no grid: 0.8660
g, flat F, with grid: 0.7468
g, Maxwellian F, no grid: 0.3696
fast-scattering time / N_D, flat F: 4.33
fast-scattering time / N_D, Maxwellian F: 10.15
PIC, N_D = 768: mean diffusion x N_D, lags 5 to 17: 0.2283
PIC, N_D = 24, averages over times 131 to 150
long-time velocity-memory rate x N_D: 0.1905
kurtosis of vx, no scattering: 1.923
kurtosis of vx, nu = 0.1: 2.555
<v^4>/<v^2>^2, no scattering: 1.176
<v^4>/<v^2>^2, predicted plateau: 1.178
<v^4>/<v^2>^2, nu = 0.1: 1.412
PIC, N_D = 192, no scattering, up to time 620
long-time velocity-memory rate x N_D: 0.1419
same, over the short-time theory: 0.55
kurtosis of vx at the end: 1.817
RELAXATION TIMES without scattering, PIC
N_D = 8: 474; end time 396, end kurtosis 2.61, energy drift -0.0 %
N_D = 16: 2030; end time 1651, end kurtosis 2.61, energy drift 1.1 %
power of N_D between 8 and 16: 2.10
collisionless time / N_D^2 at N_D = 16: 7.9
RELAXATION TIMES with scattering: PIC | fast, slow estimate
N_D = 16, nu = 0.1: 115 | 105, 175
N_D = 64, nu = 0.1: 411 | 346, 663
N_D = 64, nu = 0.02: 770 | 468, 1276
speed-up by scattering, N_D = 16, nu = 0.1: 17.7
EXAMPLE (rough argon-like inputs)
pressure 50 mTorr, gas 300 K, Te 3 eV, ne 1e+15 m^-3
gap 25 mm, rf 13.56 MHz, N_D 200
elastic cross-section 1e-19 m^2, inelastic 5e-21 m^2 above 11.5 eV
plasma frequency: 1.784e+09 rad/s; Debye length: 0.407 mm
particles in gap: 12280
scattering rate: 1.87e+08 1/s; over plasma freq.: 0.105
numerical time with scattering: 0.51 to 1.16 us
same in rf periods: 6.9 to 15.7
collisionless time, N_D^2 extrapolation: 178 us
ratio of times: 154 to 352
1000 rf periods: 73.7 us
N_D for that time, collisionless criterion: 129
N_D for that time, with scattering: 12964 to 30375
NEGLECTED EFFECTS
real Coulomb collision time: 121 us (Coulomb log 14.7)
elastic energy-loss time: 195 us
mean time between inelastic collisions: 1.03 us
thermal transit of gap: 34 ns
ion / electron thermal speed: 3.4e-04
OK
```
